# Negative effective repulsion of a defect orbital coupled to a spring: a numerical check

```python
"""Negative effective repulsion of a defect orbital coupled to a spring.

H = eps*n + U*n_up*n_dn + P^2/(2M) + K*Q^2/2 - g*Q*n,  n = 0, 1, 2.
Result under test: the relaxed energies obey
    E0 + E2 - 2*E1 = Ueff = U - lam,   lam = g^2/K,
and for Ueff < 0 single occupation is never the ground state.
Also tested: thermal occupations, the barrier of the pair reaction
(1,1) -> (0,2), and its golden-rule rate.
Units: eV, nm, s, K. Energies are counted from the conduction edge.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh, eigvalsh_tridiagonal
from scipy.ndimage import label
from scipy.optimize import brentq, minimize_scalar

# Inputs: rough values for a Si dangling bond in amorphous silicon nitride
U, g, K, eps = 0.5, 20.0, 500.0, -1.1
mass_u = 28.0
density_cm3 = 5e18
eps_r = 7.0
field_MV_cm = 1.0
m_eff = 0.5
t_prefactor = 1.0
attempt = 1e13
temperatures = (300.0, 378.0, 673.0)

kB = sc.k / sc.e
hbar = sc.hbar / sc.e
hartree = sc.physical_constants["Hartree energy in eV"][0]
hbar2_over_M = sc.hbar**2 / (mass_u * sc.atomic_mass) / sc.e * 1e18
hw = np.sqrt(K * hbar2_over_M)

# Derived formulas
lam = g**2 / K
Ueff = U - lam
level_01 = eps - lam / 2
level_12 = level_01 + Ueff
mu_star = eps + U / 2 - lam
barrier = U**2 / (4 * lam)


def single_fraction(T):
    return 1 / (1 + np.exp(-Ueff / (2 * kB * T)))


def energy(n, Q):
    return eps * n + U * (n == 2) + K * Q**2 / 2 - g * Q * n


# Test: random parameters, minimized numerically, with an extra constant
# force on Q; n = 1 must appear in a scan of mu only if U - g^2/K > 0.
rng = np.random.default_rng(3)
mu_scan = np.linspace(-4, 2, 1201)
signs_seen = set()
for _ in range(150):
    u, gg, kk, f = rng.uniform([0.1, 10, 300, -5], [1.0, 25, 800, 5])
    relaxed = np.array([
        minimize_scalar(lambda q: u * (n == 2) + kk * q * q / 2
                        - (gg * n + f) * q).fun for n in range(3)])
    second_difference = relaxed[0] + relaxed[2] - 2 * relaxed[1]
    predicted = u - gg**2 / kk
    assert abs(second_difference - predicted) < 1e-7
    if abs(predicted) > 0.02:
        grand = relaxed[:, None] - np.arange(3)[:, None] * mu_scan
        single_occurs = bool(np.any(np.argmin(grand, axis=0) == 1))
        assert single_occurs == (predicted > 0)
        signs_seen.add(single_occurs)
assert signs_seen == {True, False}

# Test: quantum vibrational spectra by finite differences for each n
Q_grid = np.linspace(-0.09, 0.17, 601)
dQ = Q_grid[1] - Q_grid[0]
kinetic = hbar2_over_M / (2 * dQ**2)
spectra = [eigvalsh_tridiagonal(energy(n, Q_grid) + 2 * kinetic,
                               -kinetic * np.ones(len(Q_grid) - 1))
           for n in range(3)]
ground = [s[0] for s in spectra]
Ueff_quantum = ground[0] + ground[2] - 2 * ground[1]
assert abs(Ueff_quantum - Ueff) < 1e-5
assert abs(ground[0] - hw / 2) < 1e-4
assert abs(ground[1] - ground[0] - level_01) < 1e-5
assert abs(ground[2] - ground[1] - level_12) < 1e-5


# Test: occupations from the full spectra with spin weights 1, 2, 1
def occupations(mu, T):
    w = np.array([d * np.exp(-(s - n * mu) / (kB * T)).sum()
                  for n, (d, s) in enumerate(zip((1, 2, 1), spectra))])
    return w / w.sum()


for T in temperatures:
    mu_half = brentq(lambda m: occupations(m, T) @ np.arange(3) - 1,
                     mu_star - 0.3, mu_star + 0.35, xtol=1e-12)
    p_half = occupations(mu_half, T)
    assert abs(mu_half - mu_star) < 1e-5
    assert abs(p_half[1] / single_fraction(T) - 1) < 1e-3
    p_scan = [occupations(m, T)[1]
              for m in np.linspace(mu_star - 0.3, mu_star + 0.3, 121)]
    assert max(p_scan) <= p_half[1] * (1 + 1e-6)

# Test: pair barrier as the lowest flood level joining the two minima
Q1 = g / K
Qa = np.linspace(-0.01, 0.05, 601)[:, None]
Qb = np.linspace(0.03, 0.09, 601)[None, :]
pair_11 = energy(1, Qa) + energy(1, Qb)
pair_02 = energy(0, Qa) + energy(2, Qb)
lower_surface = np.minimum(pair_11, pair_02)


def grid_index(a, b):
    return (int(np.argmin(abs(Qa[:, 0] - a))),
            int(np.argmin(abs(Qb[0] - b))))


start, end = grid_index(Q1, Q1), grid_index(0.0, 2 * Q1)
low, high = 0.0, 0.5
for _ in range(14):
    middle = (low + high) / 2
    regions, _count = label(lower_surface <= pair_11[start] + middle)
    joined = regions[start] == regions[end] and regions[start] > 0
    low, high = (low, middle) if joined else (middle, high)
barrier_flood = high
assert abs(barrier_flood - barrier) < 2e-3
# Electron levels at the lowest crossing found by minimizing along the seam
seam = minimize_scalar(lambda a: energy(1, a) + energy(1, a + U / g))
level_a = eps - g * seam.x
level_b = eps + U - g * (seam.x + U / g)
assert abs(level_a - mu_star) < 1e-6 and abs(level_b - mu_star) < 1e-6

# Test: spin-averaged squared hopping from (1,1) to (2,0) and (0,2)
lower_op, parity, one = np.array([[0, 1], [0, 0]]), np.diag([1, -1]), np.eye(2)


def annihilator(mode):
    result = np.eye(1)
    for j in range(4):
        factor = parity if j < mode else (lower_op if j == mode else one)
        result = np.kron(result, factor)
    return result


c = [annihilator(j) for j in range(4)]  # a_up, a_dn, b_up, b_dn
hop = c[2].T @ c[0] + c[3].T @ c[1]
hop = hop + hop.T
n_a = np.diag(c[0].T @ c[0] + c[1].T @ c[1])
n_b = np.diag(c[2].T @ c[2] + c[3].T @ c[3])
singles = (n_a == 1) & (n_b == 1)
doubles = (n_a + n_b == 2) & ~singles
spin_factor = (hop[np.ix_(doubles, singles)]**2).sum() / singles.sum()
assert abs(spin_factor - 1) < 1e-12

# Test: vibrational golden-rule sum for the mode (Qb - Qa)/sqrt(2)
size, n_initial = 500, 150
ladder = np.diag(np.sqrt(np.arange(1, size)), 1)
coupling = g * np.sqrt(hbar2_over_M / hw)
H_initial = hw * (np.arange(size) + 0.5)
H_final = np.diag(H_initial + U) - coupling * (ladder + ladder.T)
E_final, states = eigh(H_final)


def quantum_density(T):
    E_i = H_initial[:n_initial]
    p = np.exp(-(E_i - E_i[0]) / (kB * T))
    p /= p.sum()
    width = 0.65 * hw  # smooths the discrete vibrational ladder
    gap = E_final[None, :] - E_i[:, None]
    delta = np.exp(-gap**2 / (2 * width**2)) / np.sqrt(2 * np.pi * width**2)
    return (p[:, None] * states[:n_initial]**2 * delta).sum()


def classical_density(T):
    return np.exp(-barrier / (kB * T)) / np.sqrt(4 * np.pi * lam * kB * T)


high_T_ratio = quantum_density(2000.0) / classical_density(2000.0)
assert abs(high_T_ratio - 1) < 0.01
nuclear_ratio = quantum_density(300.0) / classical_density(300.0)

# Direct electron tunnelling between evenly spaced defects; randomly placed
# ones have a nearest neighbour at only 0.55 of this spacing on average
spacing = (density_cm3 * 1e-21)**(-1 / 3)
decay = np.sqrt(2 * m_eff * sc.m_e * (-mu_star) * sc.e) / sc.hbar * 1e-9
t_hop = t_prefactor * np.exp(-decay * spacing)
direct_rate = 2 * np.pi / hbar * t_hop**2 * classical_density(300.0)

# Emission to the conduction edge: thermal depth and classical crossing
Q_cross = brentq(lambda q: energy(0, q) - energy(1, q), -0.3, 0.3)
emission_barrier = energy(1, Q_cross) - minimize_scalar(
    lambda q: energy(1, q)).fun
assert abs(emission_barrier - (lam - eps)**2 / (2 * lam)) < 1e-7
depth = -level_01


# Neglected: spring constant that changes with occupation, here about the
# empty-defect geometry Q = 0; the effect on Ueff depends on this choice
def Ueff_spring(change):
    e = [minimize_scalar(lambda q: U * (n == 2) - g * n * q
                         + K * (1 + change * (n - 1)) * q * q / 2).fun
         for n in range(3)]
    return e[0] + e[2] - 2 * e[1]


change_reversal = brentq(Ueff_spring, 0.0, 0.6)


def vibrational_free_energy(quantum, T):
    return kB * T * np.log(2 * np.sinh(quantum / (2 * kB * T)))


F_vib = [vibrational_free_energy(hw * np.sqrt(1 + 0.1 * (n - 1)), 673.0)
         for n in range(3)]
F_shift = F_vib[0] + F_vib[2] - 2 * F_vib[1]
coulomb = sc.e / (4 * np.pi * sc.epsilon_0 * eps_r * spacing * 1e-9)
field_energy = field_MV_cm * 0.1 * spacing
field_equal = abs(Ueff) / spacing * 10

print(f"Input U = {U:.2f} eV")
print(f"Input g = {g:.1f} eV/nm")
print(f"Input K = {K:.0f} eV/nm^2")
print(f"Input eps = {eps:.2f} eV")
print(f"Input mass = {mass_u:.0f} u")
print(f"Vibrational quantum = {hw*1e3:.1f} meV")
print(f"Displacement per electron g/K = {Q1:.3f} nm")
print(f"lam = g^2/K = {lam:.3f} eV")
print(f"Relaxation per site lam/2 = {lam/2:.3f} eV")
print(f"Ueff = {Ueff:.3f} eV = {Ueff/hartree:.5f} hartree")
print(f"Ueff from quantum spectra = {Ueff_quantum:.5f} eV")
print(f"Critical coupling sqrt(U*K) = {np.sqrt(U*K):.2f} eV/nm")
print(f"Level (0/1) = {level_01:.3f} eV")
print(f"Level (1/2) = {level_12:.3f} eV")
print(f"Switching level mu* = {mu_star:.3f} eV")
for T in temperatures:
    print(f"Singly occupied fraction at {T:.0f} K = {single_fraction(T):.4f}")
print(f"Defect density = {density_cm3:.1e} cm^-3")
print(f"Singly occupied density, non-interacting defects, 300 K = "
      f"{density_cm3*single_fraction(300.0):.2e} cm^-3")
print(f"Pair barrier, formula = {barrier:.4f} eV")
print(f"Pair barrier, flood search = {barrier_flood:.4f} eV")
print(f"Spin factor of the pair rate = {spin_factor:.3f}")
print(f"Quantum/classical rate, 2000 K = {high_T_ratio:.4f}")
print(f"Quantum/classical rate, 300 K = {nuclear_ratio:.2f}")
print(f"Cubic-lattice spacing = {spacing:.2f} nm")
print(f"Input effective mass = {m_eff:.2f} m_e")
print(f"Input hopping prefactor = {t_prefactor:.1f} eV")
print(f"Tunnelling decay constant = {decay:.2f} 1/nm")
print(f"Hopping amplitude = {t_hop:.1e} eV")
print(f"Direct pair rate, classical, 300 K = {direct_rate:.1e} 1/s")
print(f"Thermal depth of level (0/1) = {depth:.3f} eV")
print(f"Classical emission barrier = {emission_barrier:.3f} eV")
print(f"Input attempt rate = {attempt:.0e} 1/s")
for T in (300.0, 673.0):
    slow = attempt * np.exp(-emission_barrier / (kB * T))
    fast = attempt * np.exp(-depth / (kB * T))
    print(f"Emission rate at {T:.0f} K: {slow:.1e} to {fast:.1e} 1/s")
print(f"Ueff, spring +10% per electron = {Ueff_spring(0.1):.3f} eV")
print(f"Ueff, spring -10% per electron = {Ueff_spring(-0.1):.3f} eV")
print(f"Spring change that gives Ueff = 0: {change_reversal*100:.1f} %")
print(f"Vibrational shift, 10%, 673 K = {F_shift*1e3:.2f} meV")
print(f"Input relative permittivity = {eps_r:.1f}")
print(f"Coulomb attraction of pair = {coulomb:.4f} eV")
print(f"Input field = {field_MV_cm:.1f} MV/cm")
print(f"Field energy across pair = {field_energy:.3f} eV")
print(f"Field where it equals |Ueff| = {field_equal:.2f} MV/cm")
print("success")
```

Printed output:

```
Input U = 0.50 eV
Input g = 20.0 eV/nm
Input K = 500 eV/nm^2
Input eps = -1.10 eV
Input mass = 28 u
Vibrational quantum = 27.3 meV
Displacement per electron g/K = 0.040 nm
lam = g^2/K = 0.800 eV
Relaxation per site lam/2 = 0.400 eV
Ueff = -0.300 eV = -0.01102 hartree
Ueff from quantum spectra = -0.30000 eV
Critical coupling sqrt(U*K) = 15.81 eV/nm
Level (0/1) = -1.500 eV
Level (1/2) = -1.800 eV
Switching level mu* = -1.650 eV
Singly occupied fraction at 300 K = 0.0030
Singly occupied fraction at 378 K = 0.0099
Singly occupied fraction at 673 K = 0.0700
Defect density = 5.0e+18 cm^-3
Singly occupied density, non-interacting defects, 300 K = 1.51e+16 cm^-3
Pair barrier, formula = 0.0781 eV
Pair barrier, flood search = 0.0781 eV
Spin factor of the pair rate = 1.000
Quantum/classical rate, 2000 K = 1.0015
Quantum/classical rate, 300 K = 1.17
Cubic-lattice spacing = 5.85 nm
Input effective mass = 0.50 m_e
Input hopping prefactor = 1.0 eV
Tunnelling decay constant = 4.65 1/nm
Hopping amplitude = 1.5e-12 eV
Direct pair rate, classical, 300 K = 2.1e-09 1/s
Thermal depth of level (0/1) = 1.500 eV
Classical emission barrier = 2.256 eV
Input attempt rate = 1e+13 1/s
Emission rate at 300 K: 1.2e-25 to 6.3e-13 1/s
Emission rate at 673 K: 1.3e-04 to 5.9e+01 1/s
Ueff, spring +10% per electron = -0.155 eV
Ueff, spring -10% per electron = -0.478 eV
Spring change that gives Ueff = 0: 23.1 %
Vibrational shift, 10%, 673 K = -0.29 meV
Input relative permittivity = 7.0
Coulomb attraction of pair = 0.0352 eV
Input field = 1.0 MV/cm
Field energy across pair = 0.585 eV
Field where it equals |Ueff| = 0.51 MV/cm
success
```
